# Rotational constant of interstitial oxygen in germanium, with its first correction: test program

```python
# Result under test: oxygen of mass m on a ring of radius r about a fixed
# Ge bond axis has levels E_l = B*l**2 with B = hbar**2/(2*m*r**2),
# about 0.36 meV for oxygen-16 and r = 0.6 angstrom.
# Also tested: effects of moving Ge neighbours (circle radius s), radial
# vibration in V = Vb*((rho/r)**2-1)**2, and a sixfold barrier V6 on the ring.
# Energies are in meV, lengths in angstrom, masses in atomic mass units.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal

MEV = const.e * 1e-3
HALF_HBAR2 = const.hbar**2 / (2 * const.atomic_mass) / MEV * 1e20
KB = const.k / MEV
mass_o16, mass_o18, mass_ge = 15.995, 17.999, 72.63
radius = 0.6
ge_radius = 0.1
pair_quantum = 20.0
radial_barrier = 100.0
sixfold_barrier = 0.5


def rotational_constant(inertia):
    return HALF_HBAR2 / inertia


B = rotational_constant(mass_o16 * radius**2)


def ring_levels(barrier, points=720):
    """Finite-difference Schrodinger equation along the arc of the ring."""
    step = 2 * np.pi * radius / points
    angle = 2 * np.pi * np.arange(points) / points
    hop = HALF_HBAR2 / mass_o16 / step**2
    h = np.diag(2 * hop + barrier / 2 * (1 - np.cos(6 * angle)))
    index = np.arange(points)
    h[index, (index + 1) % points] -= hop
    h[(index + 1) % points, index] -= hop
    return eigh(h, eigvals_only=True, subset_by_index=[0, 8])


# Free ring: levels and degeneracies
free = ring_levels(0.0)
expected = B * np.array([0, 1, 1, 4, 4, 9, 9, 16, 16])
assert np.allclose(free - free[0], expected, rtol=1e-3, atol=1e-6)
assert round(B, 2) == 0.36

# Sixfold barrier: splitting of l = +-3 and change of the first spacing
hindered = ring_levels(sixfold_barrier)
split_three = hindered[6] - hindered[5]
gap_change = (hindered[1] - hindered[0]) - (free[1] - free[0])
gap_change_formula = -(sixfold_barrier / 4)**2 / (144 * B)
assert abs(split_three / (sixfold_barrier / 2) - 1) < 0.01
assert abs(gap_change / gap_change_formula - 1) < 0.1


def following_gap(quantum, size=16):
    """First rotational spacing with a quantum Ge pair, in the rotating frame."""
    pair_mass = 2 * mass_ge
    width = np.sqrt(HALF_HBAR2 / pair_mass / quantum)
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    position = width * (lower + lower.T)
    momentum = 1j * (lower.T - lower) / (2 * width)
    one = np.eye(size)
    number = np.diag(np.arange(size))
    j = (np.kron(ge_radius * one + position, momentum)
         - np.kron(momentum, position))
    vibration = quantum * (np.kron(number, one) + np.kron(one, number))
    lowest = []
    for l in (0, 1):
        oxygen_l = l * np.eye(size**2) - j
        h = B * oxygen_l @ oxygen_l + vibration
        lowest.append(eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0])
    return lowest[1] - lowest[0]


# Summed inertia holds when the pair vibrates fast; error falls when stiffer
ge_inertia = 2 * mass_ge * ge_radius**2
B_follow = rotational_constant(mass_o16 * radius**2 + ge_inertia)
gap_follow = following_gap(pair_quantum)
gap_follow_stiff = following_gap(2 * pair_quantum)
error_soft = abs(gap_follow / B_follow - 1)
error_stiff = abs(gap_follow_stiff / B_follow - 1)
assert error_soft < 0.03
assert error_stiff < error_soft
half_radius = radius * np.sqrt(mass_o16 / (2 * mass_ge))


def radial_levels(l, barrier_over_b, count=2, step=0.001):
    """Radial levels in units of B; distance in units of the ring radius."""
    rho = step * np.arange(1, 2000)
    diagonal = (2 / step**2 + (l**2 - 0.25) / rho**2
                + barrier_over_b * (rho**2 - 1)**2)
    off = -np.ones(len(rho) - 1) / step**2
    return eigh_tridiagonal(diagonal, off, eigvals_only=True, select='i',
                            select_range=(0, count - 1))


ratio = radial_barrier / B
radial = [B * radial_levels(l, ratio) for l in (0, 1, 2)]
gap_one = radial[1][0] - radial[0][0]
gap_two = radial[2][0] - radial[0][0]
radial_excitation = radial[0][1] - radial[0][0]
radial_quantum = 4 * np.sqrt(B * radial_barrier)
fluctuation = B / radial_quantum
B_radial_formula = B * (1 + 6 * fluctuation)

# Cartesian plane calculation, with no separation into radius and angle
spacing = 0.08
axis = spacing * np.arange(-14, 15)
difference = np.subtract.outer(np.arange(29), np.arange(29))
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 3,
                   2.0 * (-1.0)**np.abs(difference) / safe**2)
kinetic *= HALF_HBAR2 / mass_o16 / spacing**2
xx, yy = np.meshgrid(axis, axis, indexing='ij')
well = radial_barrier * ((xx**2 + yy**2) / radius**2 - 1)**2
plane_h = (np.kron(kinetic, np.eye(29)) + np.kron(np.eye(29), kinetic)
           + np.diag(well.ravel()))
plane = eigh(plane_h, eigvals_only=True, subset_by_index=[0, 4])
assert abs(plane[1] - plane[0] - gap_one) < 2e-3
assert abs(plane[3] - plane[0] - gap_two) < 5e-3

# Coefficient of the radial correction in a stiff well
stiff_ratio = 1e5
stiff_gap = (radial_levels(1, stiff_ratio)[0]
             - radial_levels(0, stiff_ratio)[0])
radial_coefficient = (stiff_gap - 1) * 4 * np.sqrt(stiff_ratio)
assert abs(radial_coefficient - 6) < 0.2
assert abs((gap_one / B - 1) / (6 * fluctuation) - 1) < 0.5


def populations(temperature):
    l = np.arange(-100, 101)
    weight = np.exp(-B * l**2 / (KB * temperature))
    weight /= weight.sum()
    return weight[100], 2 * weight[101], np.sqrt(np.sum(weight * l**2))


cold = populations(4.2)
warm = populations(300.0)
B_cm = B * MEV / (const.h * const.c * 100)
isotope_bare = mass_o16 / mass_o18
isotope_follow = ((mass_o16 * radius**2 + ge_inertia)
                  / (mass_o18 * radius**2 + ge_inertia))

print(f"oxygen-16 mass: {mass_o16:.3f} u")
print(f"oxygen-18 mass: {mass_o18:.3f} u")
print(f"mean germanium mass: {mass_ge:.2f} u")
print(f"ring radius r: {radius:.1f} angstrom")
print(f"hbar^2/(2u): {HALF_HBAR2:.4f} meV angstrom^2")
print(f"bare inertia m r^2: {mass_o16 * radius**2:.3f} u angstrom^2")
print(f"bare rotational constant B: {B:.4f} meV")
print(f"bare B converted: {B_cm:.2f} cm^-1")
for l in (1, 2, 3):
    print(f"bare level l={l}: {B * l**2:.3f} meV")
for l in (0, 1, 2):
    print(f"bare spacing {l} to {l + 1}: {B * (2 * l + 1):.3f} meV")
for r in (0.5, 0.7):
    value = rotational_constant(mass_o16 * r**2)
    print(f"bare B at r={r:.1f} angstrom: {value:.3f} meV")
print(f"Ge circle radius s: {ge_radius:.1f} angstrom")
print(f"added Ge inertia: {ge_inertia:.3f} u angstrom^2")
print(f"B with summed inertia: {B_follow:.4f} meV")
print(f"change of B by Ge motion: {100 * (B_follow / B - 1):.1f} percent")
print(f"Ge pair vibration quantum: {pair_quantum:.0f} meV")
print(f"first spacing, quantum Ge pair: {gap_follow:.4f} meV")
print(f"same with doubled pair quantum: {gap_follow_stiff:.4f} meV")
print(f"s that halves B: {half_radius:.3f} angstrom")
print(f"B(18)/B(16), bare oxygen: {isotope_bare:.4f}")
print(f"B(18)/B(16), summed inertia: {isotope_follow:.4f}")
print(f"central barrier Vb: {radial_barrier:.0f} meV")
print(f"harmonic radial quantum: {radial_quantum:.2f} meV")
print(f"computed radial excitation, l=0: {radial_excitation:.2f} meV")
print(f"B/(radial quantum): {fluctuation:.5f}")
print(f"B with first radial correction: {B_radial_formula:.4f} meV")
print(f"computed first spacing, soft radius: {gap_one:.4f} meV")
print(f"change by radial motion: {100 * (gap_one / B - 1):.1f} percent")
print(f"computed l=2 level, soft radius: {gap_two:.4f} meV")
print(f"first spacing from Cartesian plane: {plane[1] - plane[0]:.4f} meV")
print(f"radial coefficient in stiff well: {radial_coefficient:.3f}")
print(f"sixfold barrier V6: {sixfold_barrier:.1f} meV")
print(f"computed splitting of l=+-3: {split_three:.4f} meV")
print(f"computed change of first spacing: {gap_change:.6f} meV")
print(f"formula for that change: {gap_change_formula:.6f} meV")
print(f"B/k: {B / KB:.2f} K")
print(f"kT at 4.2 K: {KB * 4.2:.3f} meV")
print(f"bare-ring population of l=0 at 4.2 K: {100 * cold[0]:.1f} percent")
print(f"bare-ring population of l=+-1 together at 4.2 K: {100 * cold[1]:.1f} percent")
print(f"kT at 300 K: {KB * 300:.2f} meV")
print(f"bare-ring root mean square l at 300 K: {warm[2]:.2f}")
print("checks complete")
```

It prints:

```
oxygen-16 mass: 15.995 u
oxygen-18 mass: 17.999 u
mean germanium mass: 72.63 u
ring radius r: 0.6 angstrom
hbar^2/(2u): 2.0901 meV angstrom^2
bare inertia m r^2: 5.758 u angstrom^2
bare rotational constant B: 0.3630 meV
bare B converted: 2.93 cm^-1
bare level l=1: 0.363 meV
bare level l=2: 1.452 meV
bare level l=3: 3.267 meV
bare spacing 0 to 1: 0.363 meV
bare spacing 1 to 2: 1.089 meV
bare spacing 2 to 3: 1.815 meV
bare B at r=0.5 angstrom: 0.523 meV
bare B at r=0.7 angstrom: 0.267 meV
Ge circle radius s: 0.1 angstrom
added Ge inertia: 1.453 u angstrom^2
B with summed inertia: 0.2899 meV
change of B by Ge motion: -20.1 percent
Ge pair vibration quantum: 20 meV
first spacing, quantum Ge pair: 0.2925 meV
same with doubled pair quantum: 0.2912 meV
s that halves B: 0.199 angstrom
B(18)/B(16), bare oxygen: 0.8887
B(18)/B(16), summed inertia: 0.9090
central barrier Vb: 100 meV
harmonic radial quantum: 24.10 meV
computed radial excitation, l=0: 22.89 meV
B/(radial quantum): 0.01506
B with first radial correction: 0.3958 meV
computed first spacing, soft radius: 0.4017 meV
change by radial motion: 10.7 percent
computed l=2 level, soft radius: 1.5998 meV
first spacing from Cartesian plane: 0.4017 meV
radial coefficient in stiff well: 6.046
sixfold barrier V6: 0.5 meV
computed splitting of l=+-3: 0.2500 meV
computed change of first spacing: -0.000299 meV
formula for that change: -0.000299 meV
B/k: 4.21 K
kT at 4.2 K: 0.362 meV
bare-ring population of l=0 at 4.2 K: 56.5 percent
bare-ring population of l=+-1 together at 4.2 K: 41.4 percent
kT at 300 K: 25.85 meV
bare-ring root mean square l at 300 K: 5.97
checks complete
```
